# When and Why Scaled-Hypersphere Minima Point to Reaction Channels: a program that tests the result

```python
"""Scaled-hypersphere minima and reaction channels in a two-mode model.

Result under test: with V = k1 x^2/2 + k2 y^2/2 + cubic terms and scaled
coordinates q = (sqrt(k1) x, sqrt(k2) y) = r (cos th, sin th), one has
V = r^2/2 + r^3 c(th). First-order saddles of V are exactly the points
r = -1/(3c) on directions where c has a local minimum with c < 0; their
energy is 1/(54 c^2). Minima of c with c > 0 are not channels.
Quartic terms add r^4 d(th) and tilt the directions in proportion to r.
Lengths in angstrom, energies in eV, q and r in sqrt(eV).
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar, root

X, Y, TH = sp.symbols("x y theta", real=True)
k1, k2 = 4.0, 36.0
cubic_coef = (-0.8, 1.0, 2.0, -32.0)      # x^3, x^2 y, x y^2, y^3
quartic_coef = (0.03, 1.5, 4.0, 4.0)      # x^4, x^2 y^2, x y^3, y^4
cubic = sum(f * m for f, m in zip(cubic_coef, (X**3, X**2*Y, X*Y**2, Y**3)))
quartic = sum(f * m for f, m in
              zip(quartic_coef, (X**4, X**2*Y**2, X*Y**3, Y**4)))
harmonic = k1 * X**2 / 2 + k2 * Y**2 / 2
scale = np.sqrt([k1, k2])
unscaled = np.ones(2)


def surface(expr):
    """Return energy, gradient and Hessian functions of a polynomial."""
    energy = sp.lambdify((X, Y), expr, "numpy")
    g = sp.lambdify((X, Y), [sp.diff(expr, s) for s in (X, Y)], "numpy")
    h = sp.lambdify((X, Y), sp.hessian(expr, (X, Y)).tolist(), "numpy")
    return (energy, lambda p: np.array(g(*p), float),
            lambda p: np.array(h(*p), float))


V3, grad3, hess3 = surface(harmonic + cubic)
V4, grad4, hess4 = surface(harmonic + cubic + quartic)


def place(r, th, s=scale):
    return r * np.cos(th) / s[0], r * np.sin(th) / s[1]


def ring_min(V, r, guess, half, s=scale):
    """Angle of the minimum of V on a ring, searched near a guess."""
    res = minimize_scalar(lambda t: V(*place(r, t, s)), method="bounded",
                          bounds=(guess - half, guess + half),
                          options={"xatol": 1e-11})
    assert abs(res.x - guess) < 0.999 * half, "minimum left its window"
    return res.x


def grid_minima(V, r, s=scale, n=7200):
    th = (np.arange(n) + 0.37) * 2 * np.pi / n
    v = V(*place(r, th, s))
    return th[(v < np.roll(v, 1)) & (v < np.roll(v, -1))]


def ring_minima(V, r, s=scale):
    return np.sort([ring_min(V, r, t, 0.01, s) % (2 * np.pi)
                    for t in grid_minima(V, r, s)])


# Directions from the cubic equation for tan(theta)
A, B, G, H = np.array(cubic_coef) / np.array(
    [k1**1.5, k1 * k2**0.5, k1**0.5 * k2, k2**1.5])
tan_poly = np.array([-G, 3*H - 2*B, 2*G - 3*A, B])
tans = np.roots(tan_poly)
assert np.all(np.abs(tans.imag) < 1e-12)
tans = np.sort(tans.real)


def c_value(th):
    u, v = np.cos(th), np.sin(th)
    return A*u**3 + B*u*u*v + G*u*v*v + H*v**3


def c_curvature(th):
    return np.cos(th) * np.polyval(np.polyder(tan_poly), np.tan(th))


candidates = np.concatenate([np.arctan(tans), np.arctan(tans) + np.pi])
predicted = np.sort([t % (2*np.pi) for t in candidates if c_curvature(t) > 0])

# Minima found directly on scaled rings: same directions at every radius
for r in (0.3, 1.0, 2.0):
    found = ring_minima(V3, r)
    assert len(found) == len(predicted) == 3
    assert np.allclose(found, predicted, atol=1e-5)
    excess = V3(*place(r, found)) - r**2 / 2
    assert np.allclose(excess, r**3 * c_value(predicted), atol=1e-9)
channels = [t for t in predicted if c_value(t) < 0]
false_minima = [t for t in predicted if c_value(t) > 0]
assert len(channels) == 2 and len(false_minima) == 1
stiff, soft = sorted(channels, key=c_value)
false_dir = false_minima[0]

# All stationary points by a root search that knows nothing of the rings
stationary = []
for x0 in np.linspace(-2, 3, 11):
    for y0 in np.linspace(-1, 1, 9):
        sol = root(grad3, [x0, y0], jac=hess3, tol=1e-12)
        if np.linalg.norm(grad3(sol.x)) < 1e-8 and all(
                np.linalg.norm(sol.x - p) > 1e-4 for p in stationary):
            stationary.append(sol.x)
assert len(stationary) == 4               # the most two conics can share
outer = [p for p in stationary if np.linalg.norm(p) > 1e-3]
assert len(outer) == 3


def check_point(th):
    """Compare ray prediction with the nearest independently found point."""
    c = c_value(th)
    r = -1 / (3 * c)
    guess = np.array(place(r, th))
    p = min(outer, key=lambda s: np.linalg.norm(s - guess))
    assert np.linalg.norm(p - guess) < 1e-6
    e = V3(*p)
    assert abs(e - 1 / (54 * c**2)) < 1e-7
    assert abs(e / (0.5 * np.sum((scale * p)**2)) - 1/3) < 1e-6
    eig = np.linalg.eigvalsh(hess3(p) / np.outer(scale, scale))
    assert np.allclose(eig, np.sort([-1.0, r * c_curvature(th)]), atol=1e-6)
    index = int(np.sum(np.linalg.eigvalsh(hess3(p)) < 0))
    return p, r, e, index, r * c_curvature(th)


cubic_points = {"stiff": check_point(stiff), "soft": check_point(soft)}
top = check_point(false_dir + np.pi)
assert all(v[3] == 1 for v in cubic_points.values()) and top[3] == 2
indices = [int(np.sum(np.linalg.eigvalsh(hess3(p)) < 0)) for p in outer]
assert sorted(indices) == [1, 1, 2]

# Along the false direction the energy climbs without a stationary point
ray = np.linspace(0.01, 8, 400)
assert np.all(np.diff(V3(*place(ray, false_dir))) > 0)


# Equal-mass steepest descent from each saddle, inward and outward
def escaped(_, p):
    return np.linalg.norm(scale * p) - 8


escaped.terminal = True
for p, *_ in cubic_points.values():
    ends = [solve_ivp(lambda t, z: -grad3(z), (0, 30), f * p,
                      method="LSODA", events=escaped, rtol=1e-8, atol=1e-10)
            for f in (0.99, 1.01)]
    assert np.linalg.norm(ends[0].y[:, -1]) < 1e-6
    assert len(ends[1].t_events[0]) == 1
    assert V3(*ends[1].y[:, -1]) < 0

# Quartic terms: follow each ring minimum outward to the true saddle
d_expr = quartic.subs({X: sp.cos(TH)/scale[0], Y: sp.sin(TH)/scale[1]},
                      simultaneous=True)
d_slope = sp.lambdify(TH, sp.diff(d_expr, TH), "numpy")


def radial_slope(r, th0):
    th = ring_min(V4, r, th0, 0.3)
    return grad4(place(r, th)) @ np.array(place(1.0, th))


quartic_points = {}
for name, th0 in (("stiff", stiff), ("soft", soft)):
    p3, r3 = cubic_points[name][:2]
    rs = brentq(radial_slope, 0.5 * r3, 1.4 * r3, args=(th0,), xtol=1e-10)
    ths = ring_min(V4, rs, th0, 0.3)
    followed = np.array(place(rs, ths))
    sol = root(grad4, p3, jac=hess4, tol=1e-12)
    assert np.linalg.norm(grad4(sol.x)) < 1e-8
    assert np.linalg.norm(sol.x - followed) < 1e-5
    assert np.sum(np.linalg.eigvalsh(hess4(sol.x)) < 0) == 1
    assert all(radial_slope(r, th0) > 0
               for r in np.linspace(0.05, 0.98, 30) * rs)
    quartic_points[name] = (sol.x, rs, V4(*sol.x), ths)

tilt_rate = -d_slope(stiff) / c_curvature(stiff)
tilt_error = [ring_min(V4, r, stiff, 0.3) - stiff - tilt_rate * r
              for r in (0.8, 0.4)]
assert abs(tilt_error[0] / tilt_error[1] - 4) < 0.5   # remainder is r^2

# Unscaled circles: soft directions at small radius, stiff channel only late
small_R = 0.05
soft_only = ring_minima(V3, small_R, unscaled)
assert len(soft_only) == 2
assert np.all(np.abs(np.sin(soft_only)) < 0.05)
saddle_R = np.linalg.norm(cubic_points["stiff"][0])


def stiff_visible(R):
    deg = np.degrees(grid_minima(V3, R, unscaled))
    return bool(np.any((deg > 60) & (deg < 120)))


assert not stiff_visible(small_R) and stiff_visible(saddle_R)
low, high = small_R, saddle_R
for _ in range(25):
    mid = (low + high) / 2
    low, high = (low, mid) if stiff_visible(mid) else (mid, high)
onset_R = high
assert not any(stiff_visible(R) for R in np.linspace(0.05, 0.99*onset_R, 30))
assert onset_R > 0.8 * saddle_R

# Four modes with a random symmetric cubic tensor: same saddle rule
rng = np.random.default_rng(4)
raw = rng.normal(size=(4, 4, 4))
T = sum(np.transpose(raw, p) for p in
        ((0, 1, 2), (0, 2, 1), (1, 0, 2), (1, 2, 0), (2, 0, 1), (2, 1, 0))) / 6
shift = 2 * np.linalg.norm(T)   # large enough for descent at every step


def sphere_minimum(start):
    """Minimize the cubic energy on the unit sphere, never leaving it."""
    n = start / np.linalg.norm(start)
    for _ in range(5000):
        n = shift * n - (T @ n) @ n
        n /= np.linalg.norm(n)
    return n, n @ ((T @ n) @ n)


many_mode_checks = 0
for _ in range(12):
    n, c = sphere_minimum(rng.normal(size=4))
    if c < 0:
        q = -n / (3 * c)
        assert np.linalg.norm(q + 3*np.einsum("ijk,j,k->i", T, q, q)) < 1e-5
        eig = np.linalg.eigvalsh(np.eye(4) + 6*np.einsum("ijk,k->ij", T, q))
        assert abs(eig[0] + 1) < 1e-5 and eig[1] > 0
        many_mode_checks += 1
assert many_mode_checks > 0

# Printed values
hartree = constants.physical_constants["Hartree energy in eV"][0]
deg = np.degrees
print(f"force constants k1, k2: {k1:.1f}, {k2:.1f} eV/A^2")
print("cubic x3,x2y,xy2,y3:", *cubic_coef, "eV/A^3")
print("quartic x4,x2y2,xy3,y4:", *quartic_coef, "eV/A^4")
print(f"scaled A,B,G,H: {A:.5f} {B:.5f} {G:.5f} {H:.5f} eV^-1/2")
print("roots tan(theta):", *[f"{t:.4f}" for t in tans])
for name, th in (("stiff", stiff), ("soft", soft), ("false", false_dir)):
    print(f"{name} minimum: angle {deg(th):.2f} deg")
    print(f"  c = {c_value(th):.5f}, c'' = {c_curvature(th):.5f} eV^-1/2")
    print(f"  V at r = 1 sqrt(eV): {V3(*place(1.0, th)):.5f} eV")
print("harmonic energy at r = 1 sqrt(eV):", 0.5 * 1.0**2, "eV")
for name, data in (*cubic_points.items(), ("opposite false", top)):
    p, r, e, index, tangential = data
    print(f"cubic {name} point: x = {p[0]:.4f}, y = {p[1]:.4f} A")
    print(f"  r = {r:.4f} sqrt(eV), V = {e:.4f} eV, index {index}")
    print(f"  harmonic energy there: {r*r/2:.4f} eV")
    print(f"  scaled eigenvalues: radial -1, tangential {tangential:.4f}")
for name, data in cubic_points.items():
    print(f"cubic {name} barrier: {data[2]/hartree:.5f} hartree")
for name, (p, r, e, th) in quartic_points.items():
    print(f"quartic {name} saddle: x = {p[0]:.4f}, y = {p[1]:.4f} A")
    print(f"  r = {r:.4f} sqrt(eV), angle {deg(th):.2f} deg, V = {e:.4f} eV")
print(f"stiff tilt rate: {deg(tilt_rate):.4f} deg per sqrt(eV)")
print(f"unscaled circle radius: {small_R} A; minima at",
      *[f"{deg(t):.2f}" for t in soft_only], "deg")
print(f"unscaled stiff minimum appears at R = {onset_R:.4f} A")
print(f"stiff cubic saddle at R = {saddle_R:.4f} A")
print(f"onset/saddle radius ratio: {onset_R/saddle_R:.3f}")
print(f"four-mode searches ending at c < 0: {many_mode_checks} of 12")
print("no test failed")
```

Printed output:

```
force constants k1, k2: 4.0, 36.0 eV/A^2
cubic x3,x2y,xy2,y3: -0.8 1.0 2.0 -32.0 eV/A^3
quartic x4,x2y2,xy3,y4: 0.03 1.5 4.0 4.0 eV/A^4
scaled A,B,G,H: -0.10000 0.04167 0.02778 -0.14815 eV^-1/2
roots tan(theta): -19.6476 -0.1019 0.7495
stiff minimum: angle 92.91 deg
  c = -0.14886, c'' = 0.56292 eV^-1/2
  V at r = 1 sqrt(eV): 0.35114 eV
soft minimum: angle 354.18 deg
  c = -0.10220, c'' = 0.45984 eV^-1/2
  V at r = 1 sqrt(eV): 0.39780 eV
false minimum: angle 216.85 deg
  c = 0.05920, c'' = 0.38598 eV^-1/2
  V at r = 1 sqrt(eV): 0.55920 eV
harmonic energy at r = 1 sqrt(eV): 0.5 eV
cubic stiff point: x = -0.0569, y = 0.3727 A
  r = 2.2392 sqrt(eV), V = 0.8357 eV, index 1
  harmonic energy there: 2.5070 eV
  scaled eigenvalues: radial -1, tangential 1.2605
cubic soft point: x = 1.6223, y = -0.0551 A
  r = 3.2614 sqrt(eV), V = 1.7728 eV, index 1
  harmonic energy there: 5.3185 eV
  scaled eigenvalues: radial -1, tangential 1.4997
cubic opposite false point: x = 2.2528, y = 0.5628 A
  r = 5.6306 sqrt(eV), V = 5.2840 eV, index 2
  harmonic energy there: 15.8520 eV
  scaled eigenvalues: radial -1, tangential -2.1733
cubic stiff barrier: 0.03071 hartree
cubic soft barrier: 0.06515 hartree
quartic stiff saddle: x = -0.1000, y = 0.3921 A
  r = 2.3613 sqrt(eV), angle 94.86 deg, V = 0.9050 eV
quartic soft saddle: x = 1.7845, y = -0.0559 A
  r = 3.5847 sqrt(eV), angle 354.63 deg, V = 2.0357 eV
stiff tilt rate: 0.8867 deg per sqrt(eV)
unscaled circle radius: 0.05 A; minima at 180.09 359.91 deg
unscaled stiff minimum appears at R = 0.3586 A
stiff cubic saddle at R = 0.3770 A
onset/saddle radius ratio: 0.951
four-mode searches ending at c < 0: 12 of 12
no test failed
```
